\section*{Voltage hysteresis of a ferroelectric–dielectric stack near its stability boundary}

\section*{Problem}

A ferroelectric film of thickness $t_f$ and a linear dielectric of thickness $t_d$ and relative permittivity $\varepsilon_d$ lie between two metal plates at voltage $V$. The polarization $P$ of the film is normal to the plates and the same everywhere in the film. Its energy density is
\begin{equation}
U(P)=-\frac{\alpha}{2}P^2+\frac{\beta}{4}P^4,\qquad \alpha,\beta>0 ,
\end{equation}
and all other polarization of the film is described by a linear background permittivity $\varepsilon_b$. There is no free charge at the inner interface. Fields and $P$ are counted positive in the direction from the film to the dielectric, and $V$ is the sum of field times thickness.

If the polarization stays uniform and $\varepsilon_b$ is not too large, a thick enough dielectric can hold the film at $P=0$, where its differential capacitance is negative. Here the dielectric is too thin for that.

\begin{enumerate}
\item[(a)] Find the equilibrium relation between $V$ and $P$, and decide which equilibria are stable at fixed $V$.
\item[(b)] Find the full width $\Delta V$ of the loop traced by a slow voltage sweep.
\item[(c)] Find the dielectric thickness $t_d^*$ at which the loop closes, and show how $\Delta V$ vanishes as $t_d\to t_d^*$.
\item[(d)] Evaluate the result for $t_f=20$~nm, $t_d=5$~nm, $\varepsilon_b=10$, $\varepsilon_d=9$, a spontaneous polarization $P_0=\sqrt{\alpha/\beta}=20~\mu$C/cm$^2$ and an intrinsic coercive field $E_c=2$~MV/cm. Judge what the model leaves out.
\end{enumerate}

\section*{Hints}

\begin{enumerate}
\item Two linear equations, Kirchhoff's and Gauss's, give both fields in terms of $V$ and $P$.
\item At fixed voltage the quantity to minimize is the stored energy minus the work $VD$ of the source, where $D$ is the charge per area on the plate.
\item A metastable state disappears where the slope of the equilibrium curve $V(P)$ vanishes.
\item Changing $t_d$ changes two coefficients of that curve. Write both in terms of $\delta=1-t_d/t_d^*$.
\end{enumerate}

\section*{Solution}

\subsection*{(a) Equilibrium and stability}

The laws of Kirchhoff and Gauss read
\begin{equation}
t_fE_f+t_dE_d=V,\qquad D=\varepsilon_0\varepsilon_dE_d=\varepsilon_0\varepsilon_bE_f+P .
\end{equation}
Inserting $E_d$ from the second into the first gives
\begin{equation}
E_f=\frac1L\left(V-\frac{t_dP}{\varepsilon_0\varepsilon_d}\right),\qquad
L=t_f+t_d\frac{\varepsilon_b}{\varepsilon_d}. \label{Ef}
\end{equation}
The energy per area at fixed voltage is
\begin{equation}
G=t_f\left(U+\tfrac12\varepsilon_0\varepsilon_bE_f^2\right)+\tfrac12t_d\varepsilon_0\varepsilon_dE_d^2-VD .
\end{equation}
For a small change of $P$, Gauss's law gives $\varepsilon_0\varepsilon_b\,dE_f=dD-dP$ and $\varepsilon_0\varepsilon_d\,dE_d=dD$. Therefore
\begin{align}
dG&=t_fU'dP+t_fE_f(dD-dP)+t_dE_d\,dD-V\,dD\nonumber\\
&=t_f(U'-E_f)\,dP+(t_fE_f+t_dE_d-V)\,dD .
\end{align}
The last bracket is zero by Kirchhoff's law. With $U'=-\alpha P+\beta P^3$ and (\ref{Ef}),
\begin{equation}
\frac{dG}{dP}=\frac{t_f}{L}\left[V_{\rm eq}(P)-V\right],\qquad V_{\rm eq}=-AP+BP^3, \label{dG}
\end{equation}
\begin{equation}
A=\alpha L-\frac{t_d}{\varepsilon_0\varepsilon_d},\qquad B=\beta L .
\end{equation}
Equilibrium means $V=V_{\rm eq}(P)$. The second derivative of $G$ is $(t_f/L)V_{\rm eq}'$, so an equilibrium is stable against uniform changes of $P$ if $V_{\rm eq}'>0$.

If $A\le0$, $V_{\rm eq}$ rises monotonically, each voltage has one equilibrium, and there is no loop. If $A>0$, the slope $-A+3BP^2$ is negative around $P=0$: the dielectric is insufficient.

\subsection*{(b) Width of the loop}

For $A>0$ the slope vanishes at $P=\pm P_s$, with
\begin{equation}
P_s=\sqrt{\frac{A}{3B}} .
\end{equation}
Start on the branch $P<-P_s$ and raise $V$. The polarization follows this branch up to its end at $-P_s$, where
\begin{equation}
V_c=V_{\rm eq}(-P_s)=AP_s-BP_s^3=AP_s-\frac A3P_s=\frac23AP_s .
\end{equation}
To find where the system goes next, put $A=3BP_s^2$, so that $V_c=2BP_s^3$ and
\begin{equation}
V_{\rm eq}-V_c=B(P^3-3P_s^2P-2P_s^3)=B(P+P_s)^2(P-2P_s).
\end{equation}
This is negative between $-P_s$ and $2P_s$, so by (\ref{dG}) $G$ falls all the way, and the polarization jumps to $2P_s$. Since $V_{\rm eq}$ is odd, the falling sweep switches at $-V_c$. The width is
\begin{equation}
\Delta V=2V_c=\frac43AP_s=\frac{4A^{3/2}}{3\sqrt{3B}} . \label{width}
\end{equation}
The exponent has two sources: the voltage scale at given $P$ is proportional to $A$, and the polarization at the fold to $A^{1/2}$.

The formula assumes a sweep that passes $\pm V_c$, is slow compared with the relaxation of $P$, and is free of thermal or defect-assisted switching before the fold.

\subsection*{(c) The boundary and the power law}

Let $u=\alpha\varepsilon_0\varepsilon_b$. Inserting $L$ into $A$,
\begin{equation}
A=\alpha t_f+\frac{u\,t_d}{\varepsilon_0\varepsilon_d}-\frac{t_d}{\varepsilon_0\varepsilon_d}
=\alpha t_f-\frac{(1-u)t_d}{\varepsilon_0\varepsilon_d}.
\end{equation}
For $u<1$ this vanishes at
\begin{equation}
t_d^*=\frac{\alpha t_f\varepsilon_0\varepsilon_d}{1-u}. \label{tstar}
\end{equation}
The same condition follows from capacitances. At $P=0$ the film obeys $E_f=-\alpha P$, so $dD/dE_f=\varepsilon_0\varepsilon_b-1/\alpha$, which is negative for $u<1$. The inverse capacitances per area add to
\begin{equation}
\frac{t_d}{\varepsilon_0\varepsilon_d}-\frac{\alpha t_f}{1-u},
\end{equation}
and this sum is positive for $t_d>t_d^*$.

If $u\ge1$, $A$ is positive for every $t_d$, and no dielectric thickness removes the loop. The film then has no negative differential capacitance at $P=0$ that a series layer could stabilize.

For $u<1$, $A=\alpha t_f\delta$. Since $t_d^*\varepsilon_b/\varepsilon_d=ut_f/(1-u)$ and $t_d=t_d^*(1-\delta)$,
\begin{equation}
L=t_f\left[1+\frac{u(1-\delta)}{1-u}\right]=t_f\,\frac{1-u\delta}{1-u}.
\end{equation}
The film alone has the coercive field $E_c=2\alpha^{3/2}/(3\sqrt{3\beta})$, which is (\ref{width}) with $t_d=0$, divided by $2t_f$. Substituting $A$ and $B=\beta L$ into (\ref{width}),
\begin{equation}
\Delta V=2E_ct_f\,\delta^{3/2}\sqrt{\frac{1-u}{1-u\delta}} . \label{reduced}
\end{equation}
As $\delta\to0$ this becomes
\begin{equation}
\Delta V\simeq2E_ct_f\sqrt{1-u}\;\delta^{3/2}. \label{pure}
\end{equation}
In thickness, the three-halves law is thus a leading law near the boundary. The logarithmic slope of (\ref{reduced}) shows how it is approached:
\begin{equation}
\frac{d\ln\Delta V}{d\ln\delta}=\frac32+\frac{u\delta}{2(1-u\delta)} . \label{slope}
\end{equation}
The correction comes from the background permittivity, through the dependence of $L$ on $t_d$. For $\varepsilon_b\to0$ it vanishes and the law holds for all $0<\delta\le1$.

The law can be checked without the fold formula. For the parameters of part (d), $G$ was evaluated on a grid of $P$, with the fields solved from the two circuit laws, and the voltages at which its metastable minima vanish were located by bisection. The exponent below is the logarithmic slope between $0.8\delta$ and $\delta$; the last column is (\ref{slope}) at the geometric mean of these two values.

\begin{center}
\begin{tabular}{cccc}
$\delta$ & $\Delta V$ (mV) & exponent & from (\ref{slope})\\
1 & 8000 & 1.630 & 1.630\\
0.5 & 2638 & 1.558 & 1.557\\
0.1 & 224.6 & 1.511 & 1.511\\
0.01 & 7.028 & 1.501 & 1.501\\
0.001 & 0.2220 & 1.500 & 1.500
\end{tabular}
\end{center}
The widths agree with (\ref{reduced}) to the digits shown, and the exponent tends to $3/2$.

\subsection*{(d) Numbers}

From $E_c=2\alpha P_0/(3\sqrt3)$ one has $\alpha=3\sqrt3E_c/(2P_0)=0.2598$~MV\,cm/$\mu$C, and $\beta=\alpha/P_0^2=6.495\times10^{-4}$~MV\,cm$^5$/$\mu$C$^3$. This gives $u=0.230$, so $\alpha\varepsilon_0=0.0230$ and
\begin{equation}
t_d^*=\frac{0.0230\times20\times9}{0.770}~{\rm nm}=5.38~{\rm nm},\qquad \delta=0.0703 .
\end{equation}
The dielectric is 0.38~nm too thin. Since $1$~MV/cm times $1$~nm is $0.1$~V,
\begin{align}
A&=0.2598\times20\times0.1\times0.0703=0.0365~{\rm V\,cm^2/\mu C},\\
B&=6.495\times10^{-4}\times25.56\times0.1=1.660\times10^{-3}~{\rm V\,cm^6/\mu C^3},
\end{align}
where $L=20+5\times10/9=25.56$~nm. Then
\begin{align}
P_s&=\sqrt{\frac{0.0365}{3\times1.660\times10^{-3}}}=2.71~\mu{\rm C/cm^2},\\
\Delta V&=\tfrac43\times0.0365\times2.71~{\rm V}=0.132~{\rm V}.
\end{align}
Without the dielectric the width would be $8$~V. The pure law (\ref{pure}) gives $0.131$~V, which is $0.8\%$ below the full formula, as expected from the factor $\sqrt{1-u\delta}\approx1-u\delta/2$.

After the upward jump $P=5.41~\mu$C/cm$^2$, the film field is $-1.30$~MV/cm and the dielectric field $5.35$~MV/cm. The two voltages, $-2.61$~V and $2.67$~V, nearly cancel. This is why the width is so sensitive to thickness: 0.1~nm more dielectric lowers $\delta$ from 0.070 to 0.052 and the width by more than a third.

\paragraph{Field, leakage and heat.} Thin alumina breaks down at very roughly 10~MV/cm. The model reaches that field at $V=1.15$~V, so the sweep must stay below this but above $V_c=66$~mV. For tunnelling from the metal at zero temperature,
\begin{equation}
J=\frac{q\,m_e}{2\pi^2\hbar^3}\int_0^{qV_d}w\,e^{-S(w)}\,dw ,
\end{equation}
where $w$ is the depth below the Fermi level of the energy of motion normal to the layer, $V_d=t_dE_d$, and $S$ is the semiclassical exponent of the tilted barrier. The far smaller contribution of deeper electrons, $w>qV_d$, is left out. With a rough barrier of 3~eV and mass $0.3\,m_e$, the state after the jump gives $7\times10^{-8}$~A/cm$^2$. The formula assumes empty final states at the inner interface, and the number is only an order-of-magnitude guide: a barrier of 2.7 or 3.3~eV gives $3\times10^{-6}$ or $3\times10^{-9}$~A/cm$^2$, and a mass of 0.2 or $0.4\,m_e$ gives $7\times10^{-5}$ or $2\times10^{-10}$~A/cm$^2$. The current of $7\times10^{-8}$~A/cm$^2$ needs about a minute to supply the plate charge, but the loop is disturbed much sooner. An interface charge $\sigma$ moves the switching points by $t_d\sigma/(\varepsilon_0\varepsilon_d)$, so $0.1~\mu$C/cm$^2$ already moves them by $V_c$, and this charge arrives in about 1.4~s. The current rises steeply with field: at 10~MV/cm the same formula gives about 0.6~A/cm$^2$, which supplies the plate charge in roughly 14~$\mu$s. The sweep must therefore stay well below the breakdown voltage and, for these barrier values, take much less than a second. Conduction through defects is not included and can be faster.

Integrating (\ref{dG}) at $V=0$ gives $G=(t_f/L)(-AP^2/2+BP^4/4)$. Its minima at $P^2=A/B$ lie $(t_f/L)A^2/(4B)=0.0098$~eV/nm$^2$ below $P=0$. A uniformly switching element needs about 105~nm$^2$ for a barrier of $40k_BT$ at 300~K. Near $\pm V_c$ the barrier goes to zero, so a small element switches before the fold.

\paragraph{Domains.} The uniform state must also resist a modulation $p\cos kx$ of $P$. Its bound charge at the inner interface creates a potential $\phi_i\cos kx$ there, which falls to zero at both plates as $\sinh(k\times\text{distance from the plate})$. Gauss's law at the interface gives
\begin{equation}
\varepsilon_0k\left[\varepsilon_b\coth kt_f+\varepsilon_d\coth kt_d\right]\phi_i=p .
\end{equation}
The mean field in the film has amplitude $-\phi_i/t_f=-N(k)p$, with
\begin{equation}
N(k)=\frac{1}{\varepsilon_0kt_f\left[\varepsilon_b\coth kt_f+\varepsilon_d\coth kt_d\right]} .
\end{equation}
Let lateral gradients cost an energy density $\frac g2(\partial_xP)^2$. Stability against this mode requires
\begin{equation}
-\alpha+3\beta P^2+N(k)+gk^2>0 .
\end{equation}
For $k\to0$, $N=t_d/(\varepsilon_0\varepsilon_dL)$ and the condition becomes $V_{\rm eq}'>0$. But $N$ falls with $k$. Using $\coth x\approx1/x+x/3$, the uniform mode is softer than its long-wave neighbours if
\begin{equation}
g>N(0)\,\frac{\varepsilon_bt_f^2+\varepsilon_dt_ft_d}{3(\varepsilon_b+\varepsilon_dt_f/t_d)}
=8.7\times10^{-8}~{\rm m^3/F}.
\end{equation}
For a chosen $g=10^{-10}$~m$^3$/F, the softest mode of this form, with $p$ constant through the film thickness, has a period of 5.5~nm, and the uniform state resists it only for $|P|>10.6~\mu$C/cm$^2$. A modulation that also varies through the thickness can be softer still, so this is a lower bound on the polarization needed. The zero-bias state of the loop has $\sqrt{A/B}=4.7~\mu$C/cm$^2$ and is unstable: its stiffness is $+0.11\alpha$ for uniform changes and $-0.68\alpha$ for this mode. With such a $g$, the uniform state resists this mode only above about 1.6~V, where the dielectric field already exceeds 11~MV/cm. For this $g$, no uniform state of the loop is stable within the limit set by breakdown.

\paragraph{The real case.} The parameters are in the regime of ferroelectric hafnium zirconium oxide on alumina. A polarization near $20~\mu$C/cm$^2$ and the film permittivity $\varepsilon_b+1/(2\alpha\varepsilon_0)=32$ at $P=\pm P_0$ are of the usual size. The film is thicker than the roughly 10~nm often used, and $E_c$ is set above the roughly 1~MV/cm of measured loops. Real films can break two assumptions. If they form domains, 0.13~V is the width of a film constrained to be uniform, not a prediction; the multidomain loop is not calculated here. If charge reaches the inner interface quickly enough during the sweep to keep $E_d$ near zero, the film takes the whole voltage. A slow sweep beyond $\pm4$~V then gives a width close to $2E_ct_f=8$~V, while a smaller sweep does not switch the film. A fixed interface charge $\sigma$ does less: it replaces $P$ by $P+\sigma$ in (\ref{Ef}) and shifts the loop by $t_d\sigma/(\varepsilon_0\varepsilon_d)$ without changing its width.

\section*{Variation 1: the film is tuned instead of the thickness}

\emph{Both thicknesses, $\beta$ and the permittivities are fixed, and $\alpha$ is varied, for instance by temperature. How does the loop close?}

Now $L$ and $B$ are constants, and
\begin{equation}
A=L(\alpha-\alpha_c),\qquad \alpha_c=\frac{t_d}{\varepsilon_0\varepsilon_dL}.
\end{equation}
Equation (\ref{width}) becomes
\begin{equation}
\Delta V=\frac{4L^{3/2}(\alpha-\alpha_c)^{3/2}}{3\sqrt{3\beta L}}=\frac{4L}{3\sqrt{3\beta}}(\alpha-\alpha_c)^{3/2}.
\end{equation}
Within the model this holds for every $\alpha>\alpha_c$, not just near the boundary. Widths found from the vanishing minima at $\alpha$ larger than $\alpha_c$ by 1\%, 4\% and 50\% agree with it to within 2 parts in $10^4$. In the example $\alpha_c$ is 5.5\% below $\alpha$, so a drift of that size closes the loop.

\section*{Variation 2: a finite sweep rate}

\emph{The polarization obeys $\rho\,dP/dt=E_f-U'$, and the voltage rises at the rate $r$. How much later does the film switch?}

By (\ref{Ef}) the right-hand side is $(V-V_{\rm eq})/L$. Near the fold put $P=-P_s+p$ and $V=V_c+rt$. Expanding, $V_{\rm eq}=V_c-3BP_sp^2+Bp^3$. Without the cubic term,
\begin{equation}
\rho L\,\dot p=rt+3BP_sp^2 .
\end{equation}
The substitution $p=-\dfrac{\rho L}{3BP_s}\dfrac{\dot y}{y}$ cancels the terms in $\dot y^2$ and leaves
\begin{equation}
\ddot y=-\frac{t}{\tau^3}\,y,\qquad \tau^3=\frac{(\rho L)^2}{3BP_sr}.
\end{equation}
The solution that follows the stable branch, $p<0$, at early times is $y={\rm Ai}(-t/\tau)$. At its first zero, $t=2.338\,\tau$, $p$ diverges: the film has switched. The delay in voltage is
\begin{equation}
\delta V=2.338\,r\tau=2.338\left[\frac{(\rho Lr)^2}{3BP_s}\right]^{1/3}.
\end{equation}
For a chosen damping $\rho=10~\Omega$\,m and $r=1$~V/ms, in SI units $\rho Lr=2.56\times10^{-4}$ and $3BP_s=135$, so $\delta V=1.8$~mV. Both switching points are delayed, and the width grows from 131.78 to 135.45~mV. Direct integration of the equation of motion gives 135.39~mV if switching is counted where $P$ crosses zero; counting it at $-P_s/2$ or $1.9P_s$ gives 135.2 or 135.7~mV.

At fixed $r$ the delay spoils the power law close to the boundary. Since $P_s\propto A^{1/2}$, $\delta V\propto r^{2/3}A^{-1/6}$, while $V_c\propto A^{3/2}$. The relative error grows as $r^{2/3}A^{-5/3}$, and to keep it constant the sweep rate must be lowered as $A^{5/2}$. The numerical output lists the remaining values.

\section*{Computed results}
\begin{verbatim}
INPUTS (rough typical or chosen values)
spontaneous polarization P0 = 20.0 uC/cm2
intrinsic coercive field Ec = 2.00 MV/cm
thicknesses t_f = 20.0 nm, t_d = 5.0 nm
relative permittivities eps_b = 10.0, eps_d = 9.0
DERIVED
alpha = 0.2598 MV cm/uC
beta = 6.4952e-04 MV cm^5/uC^3
film permittivity in the well = 31.7
u = 0.2300
critical dielectric thickness = 5.378 nm
delta = 0.07025
L = 25.556 nm
A = 0.03650 V cm2/uC
B = 1.6599e-03 V cm^6/uC^3
fold polarization P_s = 2.707 uC/cm2
polarization after jump = 5.415 uC/cm2
zero-bias polarization P_r = 4.690 uC/cm2
switching voltage V_c = 65.89 mV
width, closed form = 131.78 mV
width, from vanishing minima = 131.78 mV
width without dielectric = 8.000 V
pure 3/2 law = 130.71 mV, error -0.81 %
delta | width measured, formula (mV) | exponent measured, formula
(exponent taken between 0.8 delta and delta)
1.000 | 7999.9999, 8000.0000 | 1.6300, 1.6295
0.500 | 2638.2295, 2638.2295 | 1.5575, 1.5573
0.100 | 224.5836, 224.5836 | 1.5105, 1.5105
0.010 | 7.0279, 7.0279 | 1.5010, 1.5010
0.001 | 0.2220, 0.2220 | 1.5001, 1.5001
NEGLECTED EFFECTS
drop of alpha that closes the loop = 5.50 %
film field after jump = -1.30 MV/cm
dielectric field after jump = 5.35 MV/cm
rough breakdown field = 10.0 MV/cm
applied voltage at that field = 1.15 V
tunnel barrier = 3.0 eV, mass = 0.3 m_e
tunnel current density = 7.3e-08 A/cm2
leakage time = 5.8e+01 s, loop time = 1.3e-04 s
damping = 10 ohm m, sweep rate = 1.0 V/ms
width at this rate = 135.39 mV
width from delay formula = 135.45 mV
zero-bias barrier = 0.00980 eV/nm2
area with 40 kT barrier at 300 K = 105.5 nm2
gradient stiffness chosen = 1.0e-10 m3/F
stiffness needed for uniform switching = 8.7e-08 m3/F
softest domain period = 5.51 nm
uniform state domain-stable only above 10.64 uC/cm2
zero-bias stiffness/alpha: uniform 0.110, domains -0.685
\end{verbatim}
